# Why single-branch time-ordered perturbation theory fails after a quench: verification in Python

```python
# Result under test: after a quench the single-branch (time-ordered) rule
#   R0 = <0|T[S X]|0> / <0|S|0>
# differs from the true average <X> = <0|S^dagger T[S X]|0>, because the final
# state S|0> is not |0> times a phase. For two levels the size of the error is
#   |R0 - <X>| = sqrt(P1/P0) * sqrt(<X^dagger X> - |<X>|^2).
# Model (hbar = 1): H(t) = -(GAP/2) sigma_z - (W/2) f(t) sigma_x, |0> = spin up.
# W: coupling, f: switching function, E = sqrt(GAP^2 + W^2), tan(theta) = W/GAP.
# P0, P1: final probabilities of |0> and |1>. Times are in units of hbar/GAP.
from functools import lru_cache
import numpy as np
from scipy.linalg import expm
from scipy.integrate import quad, solve_ivp

GAP, W = 1.0, 0.75
SX = np.array([[0, 1], [1, 0]], complex)
SZ = np.diag([1.0, -1.0]).astype(complex)
ONE = np.eye(2, dtype=complex)
E = np.hypot(GAP, W)
theta = np.arctan2(W, GAP)
SLOW = 200.0


def hamiltonian(f, w):
    return -0.5 * GAP * SZ - 0.5 * w * f * SX


def smooth(s):
    return s**3 * (10 - 15 * s + 6 * s**2)


@lru_cache(maxsize=None)
def ramp(duration, up, w):
    """Propagator of a smooth ramp, as a product of short midpoint steps."""
    total = ONE.copy()
    if duration == 0:
        return total
    n = max(2000, int(50 * duration))
    dt = duration / n
    for k in range(n):
        s = (k + 0.5) / n
        f = smooth(s) if up else 1 - smooth(s)
        e = np.hypot(GAP, w * f)
        c, q = np.cos(e * dt / 2), 1j * np.sin(e * dt / 2) / e
        step = np.array([[c + q * GAP, q * w * f], [q * w * f, c - q * GAP]])
        total = step @ total
    return total


def plateau(duration, w):
    return expm(-1j * hamiltonian(1.0, w) * duration)


def evaluate(t, on=0.0, hold=4.0, off=0.0, w=W):
    """True <sigma_x>(t), amplitude ratios (weak values) R_n, final P_n."""
    before = plateau(t, w) @ ramp(on, True, w)
    after = ramp(off, False, w) @ plateau(hold - t, w)
    psi = before[:, 0]
    final = after @ psi
    true = np.vdot(psi, SX @ psi).real
    return true, (after @ SX @ psi) / final, abs(final)**2


def show(z):
    z = complex(z)
    return f"{z.real + 0.0:.4f} {'-' if z.imag < -5e-5 else '+'} {abs(z.imag):.4f}i"


# The step propagator against an independent differential-equation solver.
def rhs(t, y):
    return -1j * hamiltonian(1 - smooth(t / 5.0), W) @ y


ode = solve_ivp(rhs, (0, 5.0), np.array([1, 0], complex), method="DOP853",
                rtol=1e-11, atol=1e-12).y[:, -1]
assert np.allclose(ode, ramp(5.0, False, W)[:, 0], atol=1e-6)

print(f"gap = {GAP:.2f}, coupling W = {W:.2f}, E = {E:.4f} (units of gap)")
print(f"sin(theta) = {np.sin(theta):.4f}, cos(theta) = {np.cos(theta):.4f}, "
      f"tan(theta/2) = {np.tan(theta / 2):.4f}")
period = 2 * np.pi / E
print(f"precession period = {period:.4f} hbar/gap")

# Sudden pulse: final amplitudes against the closed form.
tau = 4.0
amp = plateau(tau, W)[:, 0]
half = E * tau / 2
formula = [np.cos(half) + 1j * np.cos(theta) * np.sin(half),
           1j * np.sin(theta) * np.sin(half)]
assert np.allclose(amp, formula, atol=1e-12)
print(f"sudden pulse, length {tau:.1f} hbar/gap:")
print(f"  final amplitude on |0> = {show(amp[0])}")
print(f"  final amplitude on |1> = {show(amp[1])}")
print(f"  P0 = {abs(amp[0])**2:.4f}, P1 = {abs(amp[1])**2:.4f}")

# Quench, then slow removal: closed forms against propagation.
print(f"quench at t=0, hold 4.0, slow removal over {SLOW:.0f} hbar/gap:")
for t in (0.0, period / 4, period / 2):
    true, cond, prob = evaluate(t, off=SLOW)
    r0 = np.sin(theta) - np.tan(theta / 2) * np.cos(theta) * np.exp(-1j * E * t)
    assert abs(true - np.sin(theta) * np.cos(theta) * (1 - np.cos(E * t))) < 1e-10
    assert abs(cond[0] - r0) < 5e-5      # limited by the finite ramp duration
    assert abs(prob[1] - np.sin(theta / 2)**2) < 5e-5
    assert abs(prob @ cond - true) < 1e-9
    spread = np.sqrt(max(0.0, 1 - true**2))
    error = abs(cond[0] - true)
    assert abs(error - np.sqrt(prob[1] / prob[0]) * spread) < 1e-8
    print(f"  t = {t:.4f}: true <sx> = {true:.4f}, single-branch = {show(cond[0])}")
    print(f"    |error| = {error:.4f}, spread of sx = {spread:.4f}, "
          f"R1 = {show(cond[1])}")
print(f"  final P0 = {prob[0]:.4f}, P1 = {prob[1]:.4f}")
assert abs(evaluate(1.0, hold=7.0, off=SLOW)[2][1] - prob[1]) < 5e-5

# Slow on and slow off: the single-branch rule is right.
true, cond, prob = evaluate(1.0, on=SLOW, off=SLOW)
assert prob[1] < 1e-8 and abs(cond[0] - true) < 5e-5
assert abs(true - np.sin(theta)) < 5e-5
print(f"slow on and slow off: true <sx> = {true:.4f}, "
      f"single-branch = {show(cond[0])}, P1 = {prob[1]:.1e}")

# Ramp duration: slow removal alone does not repair a sudden start.
print("P1 against ramp duration (hbar/gap), hold 4.0:")
for d in (0.0, 2.0, 5.0, 20.0, SLOW):
    p_quench = evaluate(1.0, off=d)[2][1]
    p_ramped = evaluate(1.0, on=d, off=d)[2][1]
    print(f"  {d:5.0f}: sudden start {p_quench:.4f}, ramped start {p_ramped:.2e}")
assert p_quench > 0.09 and p_ramped < 1e-8

# Same past, different futures: the true value stays, the single-branch moves.
t = period / 4
futures = [("slow removal after 4.0", dict(off=SLOW)),
           ("sudden removal at 4.0", dict()),
           ("sudden removal at one full period", dict(hold=period))]
print(f"same past up to t = {t:.4f}, different later switching:")
values = []
for name, options in futures:
    true, cond, prob = evaluate(t, **options)
    values.append((true, cond[0]))
    print(f"  {name}: true {true:.4f}, single-branch {show(cond[0])}")
assert np.ptp([v[0] for v in values]) < 1e-12
assert abs(values[0][1] - values[1][1]) > 0.05
assert prob[1] < 1e-12 and abs(values[2][1] - values[2][0]) < 1e-10

# The first-order error of <sigma_x> is proportional to the Fourier component
# of the drive at the gap frequency.
small, t1, hold, off = 1e-3, 1.0, 3.0, 5.0


def drive(x):
    return 1.0 if x < hold else 1 - smooth((x - hold) / off)


def fourier(part):
    return quad(lambda x: drive(x) * part(GAP * x), 0, hold + off,
                points=[hold], epsabs=1e-11)[0]


component = fourier(np.cos) - 1j * fourier(np.sin)
predicted = 0.5j * small * np.exp(1j * GAP * t1) * component
true, cond, _ = evaluate(t1, hold=hold, off=off, w=small)
assert abs(cond[0] - true - predicted) < 1e-4 * abs(predicted)
true, cond, _ = evaluate(t1, off=SLOW, w=small)
limit = small / (2 * GAP) * np.exp(1j * GAP * t1)
assert abs(cond[0] - true - limit) < 1e-3 * abs(limit)
print(f"first-order error, slow removal: W/(2 gap) = {W / (2 * GAP):.4f}; "
      f"full error at t=0: {np.tan(theta / 2):.4f}")

# Perturbation series in the coupling for the sudden pulse, order by order.
# The single-branch value is a ratio of two sums, each taken through order n;
# the ratio itself is not expanded in the coupling.
ORDER = 25


def dyson_terms(duration):
    """Terms of each order in the coupling, from one block exponential."""
    big = np.kron(np.eye(ORDER + 1), -1j * hamiltonian(0.0, W))
    big = big + np.kron(np.eye(ORDER + 1, k=1), 0.5j * W * SX)
    row = expm(big * duration)[:2]
    return [row[:, 2 * k:2 * k + 2] for k in range(ORDER + 1)]


def orders(left, middle, right):
    return np.cumsum([sum((left[k - j] @ middle @ right[j])[0, 0]
                          for j in range(k + 1)) for k in range(ORDER + 1)])


early, late = dyson_terms(t), dyson_terms(tau - t)
single = orders(late, SX, early) / orders(late, ONE, early)
contour = orders([a.conj().T for a in early], SX, early)
true, cond, _ = evaluate(t, hold=tau)
assert abs(single[-1] - cond[0]) < 1e-9 and abs(contour[-1] - true) < 1e-9
assert abs(single[-1] - true) > 0.05
print(f"series for the sudden pulse (length {tau:.1f}) at t = {t:.4f}:")
for n in (1, 3, 5, ORDER):
    print(f"  through order {n:2d}: single-branch {show(single[n])}, "
          f"two-branch {contour[n].real:.4f}")

# Two-time correlator <T sx(t2) sx(t1)>, quench with slow removal.
t2 = period / 2
first, middle = plateau(t, W), plateau(t2 - t, W)
last = ramp(SLOW, False, W) @ plateau(4.0 - t2, W)
string = SX @ middle @ SX @ first
true2 = ((middle @ first).conj().T @ string)[0, 0]
final = (last @ middle @ first)[:, 0]
single2 = (last @ string)[0, 0] / final[0]
law = abs(final[1] / final[0]) * np.sqrt(1 - abs(true2)**2)
assert abs(abs(single2 - true2) - law) < 1e-8 and law > 0.01
print(f"correlator <T sx({t2:.4f}) sx({t:.4f})>:")
print(f"  true {show(true2)}, single-branch {show(single2)}, "
      f"|error| = {abs(single2 - true2):.4f}")

# Error bound for more than two levels, on random five-level evolutions.
rng = np.random.default_rng(7)


def random_hermitian(n):
    a = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (a + a.conj().T) / 2


ratios = []
for _ in range(200):
    u1, u2 = (expm(-0.3j * random_hermitian(5)) for _ in range(2))
    obs = random_hermitian(5)
    psi = u1[:, 0]
    overlap = (u2 @ psi)[0]
    mean = np.vdot(psi, obs @ psi).real
    width = np.sqrt(np.linalg.norm(obs @ psi)**2 - mean**2)
    bound = np.sqrt(1 / abs(overlap)**2 - 1) * width
    ratios.append(abs((u2 @ obs @ psi)[0] / overlap - mean) / bound)
assert max(ratios) <= 1 + 1e-9
print(f"five-level test, {len(ratios)} cases: largest error/bound = {max(ratios):.3f}")
print("done: every assertion held")
```

It prints:

```
gap = 1.00, coupling W = 0.75, E = 1.2500 (units of gap)
sin(theta) = 0.6000, cos(theta) = 0.8000, tan(theta/2) = 0.3333
precession period = 5.0265 hbar/gap
sudden pulse, length 4.0 hbar/gap:
  final amplitude on |0> = -0.8011 + 0.4788i
  final amplitude on |1> = -0.0000 + 0.3591i
  P0 = 0.8711, P1 = 0.1289
quench at t=0, hold 4.0, slow removal over 200 hbar/gap:
  t = 0.0000: true <sx> = 0.0000, single-branch = 0.3333 + 0.0000i
    |error| = 0.3333, spread of sx = 1.0000, R1 = -3.0000 + 0.0000i
  t = 1.2566: true <sx> = 0.4800, single-branch = 0.6000 + 0.2667i
    |error| = 0.2924, spread of sx = 0.8773, R1 = -0.6000 - 2.4000i
  t = 2.5133: true <sx> = 0.9600, single-branch = 0.8667 + 0.0000i
    |error| = 0.0933, spread of sx = 0.2800, R1 = 1.8000 + 0.0000i
  final P0 = 0.9000, P1 = 0.1000
slow on and slow off: true <sx> = 0.6000, single-branch = 0.6000 + 0.0000i, P1 = 1.3e-11
P1 against ramp duration (hbar/gap), hold 4.0:
      0: sudden start 0.1289, ramped start 1.29e-01
      2: sudden start 0.0008, ramped start 1.02e-01
      5: sudden start 0.1599, ramped start 4.77e-02
     20: sudden start 0.1017, ramped start 3.50e-05
    200: sudden start 0.1000, ramped start 1.33e-11
same past up to t = 1.2566, different later switching:
  slow removal after 4.0: true 0.4800, single-branch 0.6000 + 0.2667i
  sudden removal at 4.0: true 0.4800, single-branch 0.8153 + 0.0390i
  sudden removal at one full period: true 0.4800, single-branch 0.4800 + 0.0000i
first-order error, slow removal: W/(2 gap) = 0.3750; full error at t=0: 0.3333
series for the sudden pulse (length 4.0) at t = 1.2566:
  through order  1: single-branch 0.9798 + 0.5021i, two-branch 0.5182
  through order  3: single-branch 0.7141 - 0.0162i, two-branch 0.4788
  through order  5: single-branch 0.8239 + 0.0451i, two-branch 0.4800
  through order 25: single-branch 0.8153 + 0.0390i, two-branch 0.4800
correlator <T sx(2.5133) sx(1.2566)>:
  true 0.3600 - 0.2240i, single-branch 0.2000 - 0.4800i, |error| = 0.3019
five-level test, 200 cases: largest error/bound = 0.930
done: every assertion held
```
